Appendix A. The Boltzmann relation for electrons

A.1 Premises and conventions

The electron has charge −e, with e > 0, and mass m. The electric field is E = −∇φ, with a static potential φ, and the magnetic field B is static. The coordinate s measures length along one field line. The electron density is n, the temperature T is defined by p = n k T, where p is the pressure and k the Boltzmann constant, and ln is the natural logarithm. A subscript 0 marks values at a reference point on the same field line.

The fluid derivation assumes a stationary state, a scalar pressure, a flow of speed u directed along B, and a collisional force per volume −m n ν u, where ν is the collision frequency with a background at rest.

A.2 Force balance along B

The force −e u × B is perpendicular to B and drops out of the component along B. With −e n E_s = e n dφ/ds, that component of the momentum equation is

m n u du/ds = e n dφ/ds − dp/ds − m n ν u.   (A1)

Let T be constant along the field line. Then dp/ds = k T dn/ds. Division of (A1) by n turns the pressure term into k T d(ln n)/ds and the inertial term into d(m u²/2)/ds. Integration from the reference point s₀ to s gives

k T ln(n/n₀) = e(φ − φ₀) − m(u² − u₀²)/2 − ∫ m ν u ds′,   (A2)

where the integral runs from s₀ to s. The second term on the right comes from inertia and the third from friction. If both are small in magnitude compared with k T, their factors in n/n₀ are close to 1. Neglecting them leaves

n = n₀ exp[e(φ − φ₀)/(k T)].   (A3)

This is the Boltzmann relation. With the choice φ₀ = 0 it reads n = n₀ exp[eφ/(k T)]. The sign is positive because the potential energy −eφ of an electron is lowest where φ is highest. Since the integration followed one field line, n₀ may differ from line to line.

A.3 Polytropic electrons

Now replace constant T by the closure p = n₀ k T₀ (n/n₀)^γ, with constant γ > 0 and γ ≠ 1, and again neglect inertia and friction. Equation (A1) becomes e dφ = dp/n. With r = n/n₀, the closure gives dp = γ n₀ k T₀ r^(γ−1) dr, and therefore

e dφ = γ k T₀ r^(γ−2) dr.

Integration from r = 1 to r = n/n₀ yields

e(φ − φ₀) = [γ k T₀/(γ − 1)] [(n/n₀)^(γ−1) − 1].   (A4)

Solved for the density, this is

n = n₀ [1 + (γ − 1) e(φ − φ₀)/(γ k T₀)]^(1/(γ−1)),   (A5)

provided that the bracket is positive. The temperature follows from p = n k T as T = T₀ (n/n₀)^(γ−1).

For γ → 1 the quotient (r^(γ−1) − 1)/(γ − 1) tends to ln r, so (A4) returns to (A3). For γ > 1 the density falls to zero at the finite potential e(φ − φ₀) = −γ k T₀/(γ − 1), whereas (A3) gives a positive density at every finite potential.

A.4 Kinetic derivation

Let f(x, v) be the density of electrons in position and velocity space. The stationary Vlasov equation is

v·∇f − (e/m)(E + v × B)·∂f/∂v = 0.   (A6)

Take f = F(H), where F is differentiable and H = m v²/2 − eφ is the total energy. The chain rule gives ∇f = −e F′ ∇φ = e F′ E and ∂f/∂v = m v F′. The first term of (A6) is then e F′ v·E. The second is −e F′ (E + v × B)·v = −e F′ v·E, because (v × B)·v = 0. The sum vanishes, so every differentiable F(H) solves (A6).

At a fixed position such an f depends on v through v² alone. It is therefore isotropic, its mean velocity is zero and its pressure is a scalar. The density and pressure are

n = 4π ∫ v² F dv,   p = (4π m/3) ∫ v⁴ F dv,   (A7)

with v running from 0 to ∞. Assume that these integrals converge, that differentiation under the integral is allowed, and that v³F → 0 for v → ∞. At fixed v, ∂F/∂φ = −e F′, and at fixed φ, ∂F/∂v = m v F′. Hence

dp/dφ = −(4π e/3) ∫ v³ (∂F/∂v) dv = 4π e ∫ v² F dv = e n,   (A8)

where the middle step is an integration by parts. Force balance thus holds for every such F. The shape of n(φ) still depends on F, as two choices show.

First, let F = C exp[−H/(k T)] with constants C and T. The Gaussian integral in (A7) gives

n = C (2π k T/m)^(3/2) exp[eφ/(k T)].   (A9)

Division by the same expression at φ₀ reproduces (A3).

Second, let F = A (H₀ − H)² for H < H₀ and F = 0 otherwise, with constants A and H₀. Write W = H₀ + eφ > 0. The occupied speeds satisfy m v²/2 < W. The substitution v = (2W/m)^(1/2) y takes W² out of F and W^(3/2) out of v² dv, so n = D W^(7/2), with D independent of φ. Equation (A8) reads dp/dW = n, and p = 0 at W = 0, so p = (2/9) D W^(9/2). It follows that k T = p/n = 2W/9 and that p is proportional to n^(9/7). This distribution obeys (A4) with γ = 9/7. A stationary Vlasov solution therefore need not obey the Boltzmann relation; the exponential F does.

A.5 Illustration: built-in potential of a silicon n⁺/n junction

Consider a junction at 300 K with donor densities N₊ = 10¹⁹ cm⁻³ on the n⁺ side and N₋ = 10¹⁶ cm⁻³ on the n side. The model takes all donors as ionized, the regions far from the junction as neutral, and the band gap as the same on both sides. Its conduction band is isotropic and parabolic, with an assumed effective density of states N_c = 3 × 10¹⁹ cm⁻³. The coordinate s now runs along the junction normal, B is zero, and m is the effective mass.

In thermal equilibrium no current flows, so u = 0 and the inertial and frictional terms of (A2) vanish. If holes are neglected, neutrality sets n = N₊ and n = N₋ at the two ends. Equation (A3) then gives the built-in potential

V_bi = φ₊ − φ₋ = (k T/e) ln(N₊/N₋).   (A10)

With k T/e = 25.9 mV, the result is V_bi = 178.6 mV, and the n⁺ side is at the higher potential.

Equation (A3) presupposes p = n k T with T constant along s, as holds for the exponential F. Electrons in equilibrium obey Fermi–Dirac statistics, F ∝ 1/(1 + exp[(H − E_F)/(k T)]), where E_F is the uniform Fermi energy and T, from here on, denotes the uniform temperature of the junction instead of p/(n k). This is also a function of H, so (A8) applies. Let E_c be the conduction band edge, which varies with position as −eφ, and put η = (E_F − E_c)/(k T). The density of states is proportional to the square root of the kinetic energy t k T, so

n = N_c (2/√π) ∫ √t/(1 + exp(t − η)) dt,   (A11)

with t running from 0 to ∞. The prefactor makes n → N_c exp(η) for η → −∞. Solving (A11) at the two ends gives η₊ = −0.981 and η₋ = −8.01. Since E_c varies as −eφ,

V_bi = (k T/e)(η₊ − η₋) = 181.6 mV.   (A12)

The Boltzmann value is lower by 3.0 mV, or 1.7 percent of the Fermi–Dirac value. The difference arises on the n⁺ side: there η exceeds ln(n/N_c) by 0.12, while the excess on the n side is less than a hundredth of that.

The neglect of holes can be checked with the band gap E_g = 1.12 eV at 300 K (compiled value, Wing 2021) and an assumed valence-band effective density of states N_v = 2 × 10¹⁹ cm⁻³. Because 1/(1 + exp x) < exp(−x), the hole density is below N_v exp[−E_g/(k T) − η]. On the n side this bound is 9.2 × 10⁻¹³ times the electron density. On the n⁺ side the ratio is smaller still, since both η and n are larger. Within the model, neutrality therefore fixes n at the donor density to this relative accuracy, and the built-in potential is the one given by (A12), with (A10) as its Boltzmann approximation.